# Why a Vacancy Costs Less Than Cohesion: The Second-Moment Model

Suppose that the energy of a metal were a sum of bonds of fixed strength. Making a vacancy would then cost the full cohesive energy per atom. The equilibrium vacancy concentration contains the factor $\exp(-E_v/k_BT)$, where $E_v$ is the vacancy formation energy. If the true $E_v$ is half the estimate, the true factor is the square root of the estimated one: $10^{-20}$ becomes $10^{-10}$. An estimate of vacancy-driven diffusion that uses the fixed-bond value of $E_v$ inherits this error.

The fault lies in the words "fixed strength". When an atom in a metal loses a neighbour, its other bonds tend to become stronger and return part of the cost. The second-moment model is simple enough to show how much is returned, and from where.

## The energy of one atom

Let each atom carry one orbital, coupled by a matrix element of magnitude $h$ to each of its $z$ nearest neighbours. Bond lengths are fixed for now. Let $\varepsilon_0$ be the local orbital energy. The second moment of the local density of states about $\varepsilon_0$ is

$$\mu_2=\langle i|(H-\varepsilon_0)^2|i\rangle=\sum_j |H_{ij}|^2=zh^2 ,$$

because the operator must hop to a neighbour and back.

The model's central approximation is that the local density of states keeps its shape and changes only in width. With $\sigma=\sqrt{\mu_2}$, write it, per spin, as

$$d(\varepsilon)=\frac1\sigma\,s\!\left(\frac{\varepsilon-\varepsilon_0}{\sigma}\right),$$

where $s(u)$ is a fixed normalized function with zero mean. Each atom is assumed to stay neutral, so the filling $\nu$ per spin is fixed. The substitution $u=(\varepsilon-\varepsilon_0)/\sigma$ turns the filling condition into $\int_{-\infty}^{u_F}s(u)\,du=\nu$, which fixes $u_F$ independently of $\sigma$. The band energy, measured from the local level and counted for two spins, is

$$E_i=2\int^{\varepsilon_F}(\varepsilon-\varepsilon_0)\,d(\varepsilon)\,d\varepsilon
=2\sigma\int_{-\infty}^{u_F}u\,s(u)\,du .$$

The last integral is negative for a partly filled band, since the lower part of a distribution with zero mean is occupied. Everything except $\sigma=h\sqrt z$ is constant, so

$$E_i=-A\sqrt{z_i},\qquad A>0 .$$

A free atom has $z=0$ and zero energy. This leaves out any change of spin state or configuration that a real atom undergoes on leaving the metal. In a crystal with coordination $Z$, the cohesive energy per atom is $E_c=A\sqrt Z$.

The square root is the essential point. Doubling the number of neighbours does not double the binding, because the neighbours share the same electrons.

## Where the removed atom goes

A vacancy formation energy compares states with the same number of atoms. The removed atom is not left in vacuum; it goes to a kink site at a surface step. Adding an atom there reproduces the kink one place further along, so the crystal has gained one bulk atom and the energy changes by $-E_c$.

Let $E(N)=-NE_c$ be the energy of a periodic perfect crystal and $E(N-1)$ that of the same crystal with one site empty. Then

$$E_v=E(N-1)-\frac{N-1}{N}E(N)=E(N-1)+(N-1)E_c .$$

Removal to vacuum costs more:

$$E(N-1)-E(N)=\big[E_v-(N-1)E_c\big]+NE_c=E_v+E_c .$$

Around the vacancy, $Z$ atoms have coordination $Z-1$. The other $N-1-Z$ atoms keep coordination $Z$. Therefore

$$E_v=-ZA\sqrt{Z-1}-(N-1-Z)A\sqrt Z+(N-1)A\sqrt Z
=ZA\left(\sqrt Z-\sqrt{Z-1}\right).$$

Multiply and divide by $\sqrt Z+\sqrt{Z-1}$. The difference of squares is $1$, and division by $E_c=A\sqrt Z$ gives

$$\boxed{\frac{E_v}{E_c}=f(Z)=\frac{\sqrt Z}{\sqrt Z+\sqrt{Z-1}}}$$

Since $\sqrt{Z-1}<\sqrt Z$, this ratio is above one half at every finite $Z$. For large $Z$, set $x=1/Z$ and use $\sqrt{1-x}=1-x/2-x^2/8-\dots$:

$$f=\frac{1}{1+\sqrt{1-x}}=\frac{1-\sqrt{1-x}}{x}=\frac12+\frac{1}{8Z}+\dots$$

The approach is quick: $f$ is 0.536 for $Z=4$, 0.511 for $Z=12$ and 0.501 for $Z=100$. At the other end, $f(1)=1$. An atom whose single bond is cut has no other bond to strengthen.

The origin of the one half is visible without the full formula. Each of the $Z$ neighbours moves one unit down the curve $A\sqrt z$, whose slope is $A/(2\sqrt Z)$. The total is $A\sqrt Z/2=E_c/2$. If the site energy were $-Az^\alpha$, the same argument would give $Z\cdot\alpha AZ^{\alpha-1}=\alpha E_c$ to leading order. Fixed bonds have $\alpha=1$ and the second-moment band has $\alpha=1/2$.

## The strengthening, counted bond by bond

Divide the energy of each atom equally among its bonds. Each atom then contributes a half-bond of strength $A/\sqrt z$ to each neighbour, and a whole bond is the sum of the halves from its two ends.

First keep all strengths at their bulk value. Removing an atom destroys $Z$ bonds, or $2Z$ half-bonds, at a cost of $2Z\cdot A/\sqrt Z=2E_c$. Reinsertion at the kink returns $E_c$. The net cost is $E_c$, which is the fixed-bond answer.

Now let the strengths respond. Each of the $Z$ neighbours has $Z-1$ surviving half-bonds, and each of these grows from $A/\sqrt Z$ to $A/\sqrt{Z-1}$. The energy returned is

$$G=Z(Z-1)A\left(\frac{1}{\sqrt{Z-1}}-\frac1{\sqrt Z}\right)
=ZA\sqrt{Z-1}-(Z-1)A\sqrt Z ,$$

where $Z/\sqrt Z=\sqrt Z$ was used in the last term. Subtracting from $E_c$ gives

$$E_c-G=A\sqrt Z+(Z-1)A\sqrt Z-ZA\sqrt{Z-1}
=ZA\left(\sqrt Z-\sqrt{Z-1}\right)=E_v .$$

Within this model, the strengthening accounts for the whole difference between the cohesive and vacancy energies.

It may seem odd that a small change in each bond can have so large an effect. The strengthening factor is $\sqrt{Z/(Z-1)}\approx1+1/(2Z)$, which tends to one. But about $Z^2$ half-bonds are strengthened, each of strength $A/\sqrt Z$. The product is

$$Z^2\cdot\frac{A}{\sqrt Z}\cdot\frac1{2Z}=\frac{A\sqrt Z}{2}=\frac{E_c}{2},$$

which does not fade relative to $E_c$.

## A close-packed example

Take a model fcc crystal with $Z=12$ and a chosen cohesive energy of 4.00 eV. Then $A=4.00/\sqrt{12}=1.155$ eV, and a bulk half-bond is worth $1.155/\sqrt{12}=0.3333$ eV.

Cutting 24 half-bonds at fixed strength costs $24\times0.3333=8.00$ eV. The strengthening factor is $\sqrt{12/11}=1.0445$, and it acts on $12\times11=132$ half-bonds. The energy returned is

$$G=132\times0.3333\times0.0445=1.96\ \text{eV}.$$

Removal to vacuum therefore costs $8.00-1.96=6.04$ eV. Reinsertion returns 4.00 eV, leaving

$$E_v=2.04\ \text{eV}=0.511\,E_c .$$

A change of 4.5% in each of the neighbours' surviving half-bonds has removed almost half of the fixed-bond cost. Explicit sums over a periodic fcc cell confirm both the vacancy energy and this account of the saving.

## What repulsion changes

The band energy alone would pull the atoms together without limit. A crystal with an equilibrium bond length also needs repulsion. Let $x$ be the relative change of bond length from a reference value. Let the hopping decay as $e^{-qx}$ and add a pair repulsion $Be^{-px}$. Each pair is shared by two atoms, so the energy per atom is

$$e(x)=-A\sqrt Z\,e^{-qx}+\frac{ZB}{2}e^{-px}.$$

Denote the magnitudes of the two terms at equilibrium by $b$ and $R$. Setting $de/dx=0$ gives $qb-pR=0$, so

$$\eta\equiv\frac Rb=\frac qp .$$

The second derivative is $-q^2b+p^2R=qb(p-q)$. It is positive, and the equilibrium is a minimum, if $p>q$. The cohesive energy is now $E_c=b(1-\eta)$.

For the unrelaxed vacancy, the band part is $fb$ as before. In the repulsive part, the emptied site removes $Z$ pairs, and the reinserted atom restores $Z/2$. The net loss of $Z/2$ repulsive pairs lowers the energy by $R=\eta b$. Hence

$$E_v=b(f-\eta),\qquad \frac{E_v}{E_c}=\frac{f-\eta}{1-\eta}.$$

This is below $f$, since

$$f-\frac{f-\eta}{1-\eta}=\frac{\eta(1-f)}{1-\eta}>0\qquad(Z>1).$$

Take $p=12$ and $q=3$, so that $\eta=0.25$, and keep $E_c=4.00$ eV. The band energy must now be $b=4.00/0.75=5.33$ eV, and the repulsion is 1.33 eV. The vacancy energy is

$$E_v=0.511\times5.33-1.33=1.39\ \text{eV},$$

or $0.348\,E_c$. The cause of the saving is the same. Fixed bonds, each with its repulsion included, would still cost $b-\eta b=E_c$, and the strengthening returns $(1-f)b=2.61$ eV. This is a larger share of $E_c$ because the band energy is larger than the cohesion it produces.

"Roughly half" is therefore a statement about the band-only model. With repulsion, the unrelaxed vacancy energy is positive only if $\eta<f$, which for large $Z$ means $p>2q$. If $\eta>f$, the model crystal gains energy by forming vacancies and is not a sound model of a metal. Letting the atoms around the vacancy move to lower the energy can only reduce $E_v$ further or leave it unchanged.

## Do the bonds really strengthen?

The square-root law was built on a band of fixed shape. To see whether its explanation survives without that assumption, take a case where the electrons can be treated fully: one orbital per site on a simple cubic lattice, hopping $-t$ between nearest neighbours, zero on-site energy and a half-filled band. Electron interactions are left out.

This lattice has two sublattices, and $H$ connects only sites on different ones. Counting both spins, the density matrix is $P=1-\mathrm{sign}(H)$, with levels at zero energy half occupied. The sign is an odd function of $H$, so it has no diagonal elements. Every site holds one electron, with or without a vacancy, and no level shifts are needed for neutrality. The levels come in pairs $\pm\varepsilon$, so the total energy is $-\sum_n|\varepsilon_n|$.

**Cohesive energy.** Let $G(i\omega)=(i\omega-H)^{-1}$ with $\omega>0$. In the perfect crystal all sites are equivalent, and the part odd in $\varepsilon$ averages to zero:

$$G_{00}=\left\langle\frac{1}{i\omega-\varepsilon}\right\rangle=-ig(\omega),\qquad
g=\left\langle\frac{\omega}{\omega^2+\varepsilon^2}\right\rangle .$$

Here the brackets average over the levels. Since $1-\omega g=\langle\varepsilon^2/(\omega^2+\varepsilon^2)\rangle$ and $\int_0^\infty\varepsilon^2/(\omega^2+\varepsilon^2)\,d\omega=\pi|\varepsilon|/2$,

$$E_c=\langle|\varepsilon|\rangle=\frac2\pi\int_0^\infty(1-\omega g)\,d\omega .$$

**Vacancy energy.** Let $D_N=\det(i\omega-H)$, and let $D_{N-1}$ be the determinant with site 0 deleted. The cofactor rule for an inverse gives $G_{00}=D_{N-1}/D_N$, so $|D_{N-1}/D_N|=g$. We also need

$$\int_0^\infty\ln\!\left(1+\frac{\varepsilon^2}{\omega^2}\right)d\omega=\pi|\varepsilon| ,$$

which vanishes at $\varepsilon=0$ and has derivative $\pi$ with respect to $|\varepsilon|$. Because $|i\omega-\varepsilon_n|^2=\omega^2+\varepsilon_n^2$, we have $\sum_n\ln(1+\varepsilon_n^2/\omega^2)=2\ln|D_N|-2N\ln\omega$. The same holds for the $N-1$ levels of the crystal with the vacancy. Subtracting the two sums gives $-2\ln g-2\ln\omega$, and the cost of removal to vacuum is

$$E_c+E_v=\sum_n|\varepsilon_n|-\sum_m|\varepsilon'_m|=-\frac2\pi\int_0^\infty\ln(\omega g)\,d\omega .$$

**Energy of a neighbour.** Let site 1 be a neighbour of the vacancy. After the removal,

$$G'_{11}=G_{11}-\frac{G_{10}G_{01}}{G_{00}} .$$

To verify this, consider $G_{j1}-G_{j0}G_{01}/G_{00}$ as a function of $j$. It vanishes at $j=0$, and at all other sites it obeys the original equation with a source at site 1. The 00 element of $(i\omega-H)G=1$ reads $\omega g+6tG_{10}=1$, so $G_{10}=(1-\omega g)/(6t)$. With $G_{00}=-ig$, this gives $G'_{11}=-ig'$, where

$$g'=g+\frac{(1-\omega g)^2}{36t^2g}.$$

If each bond energy is shared equally by its two atoms, the energy of site $i$ is $(HP)_{ii}=-|H|_{ii}$. The integral for $E_c$, with $g'$ in place of $g$, therefore gives the binding energy of the neighbour.

Direct diagonalization of two finite periodic cells agrees with all three formulas to within $0.001t$. For the infinite crystal they give $E_c=2.005t$ and $E_v=0.957t$, a ratio of 0.48. The second-moment value for $Z=6$ is 0.52. The full treatment falls slightly below one half, so the strict bound $f>1/2$ belongs to the second-moment model and not to tight binding in general.

The explanation also holds up. A neighbour of the vacancy keeps 0.906 of its bulk binding energy, against $\sqrt{5/6}=0.913$ from the square-root law. It does so with five bonds instead of six, so each is stronger on average by the factor $0.906\times6/5=1.087$. The square-root law gives 1.095.

The location of the saving needs more care. The net strengthening of all surviving bonds is $E_c-E_v=1.048t$. Of this, $0.871t$ lies in the neighbours' own half-bonds, where the second-moment model places all of it. In the full treatment, however, the two halves of a bond are equal, so the neighbours' whole bonds gain $1.742t$. This is more than the net gain. The bonds further out must therefore weaken by a net $1.742-1.048=0.694t$. The atoms next to the vacancy draw bonding towards themselves, partly at the expense of bonds further out. The remaining bonds strengthen in total, and next to the vacancy on average, but not everywhere.

## A caution about small cells

The two finite cells give very different ratios: 0.366 for 512 sites and 0.575 for 1000 sites. The formula for removal shows why discrete levels matter. The 512-site cell has 68 levels exactly at the Fermi energy, so $\omega g$ tends to $68/512=0.13$ as $\omega\to0$. The 1000-site cell has none, and there $\omega g$ falls as $\omega^2$. In the infinite crystal, whose density of states at the Fermi energy is finite, $\omega g$ falls as $\omega$. At small $\omega$, $-\ln(\omega g)$ is thus smallest in the first cell and largest in the second, with the infinite crystal between them. The three vacancy ratios have the same order. A single small cell could have suggested either little more than a third or well over a half.

The cubic calculation covers one lattice and one filling. In a real metal the band shape changes near the vacancy, several orbitals take part, and repulsion and relaxation lower the cost. These affect the number. In the models treated here, the main reason for a cost below cohesion is the concave dependence of binding on coordination: the last neighbour adds less than the average neighbour, so losing it costs less than the average. The same tendency is expected in real metals, but its share of the saving in a particular metal has to be calculated for that metal. The main computed values appear in the numerical output below; the other numbers follow from them by the arithmetic shown.

## Calculated quantities

```
MODEL FCC CRYSTAL, BAND ONLY
coordination Z = 12
chosen cohesive energy = 4.00 eV
band parameter A = 1.1547 eV
vacancy energy, fixed-strength bonds = 4.000 eV
energy returned by strengthening = 1.957 eV
vacancy energy, band only = 2.043 eV
vacancy/cohesive ratio = 0.5109
removal of the atom to vacuum = 6.043 eV
half-bond energy before = 0.3333 eV
half-bond energy after = 0.3482 eV
strengthening factor = 1.0445
number of strengthened half-bonds = 132
RATIO AGAINST COORDINATION, BAND ONLY
Z = 4: vacancy/cohesive ratio = 0.5359
Z = 6: vacancy/cohesive ratio = 0.5228
Z = 8: vacancy/cohesive ratio = 0.5167
Z = 12: vacancy/cohesive ratio = 0.5109
Z = 100: vacancy/cohesive ratio = 0.5013
WITH PAIR REPULSION, FCC, UNRELAXED
decay parameters p = 12, q = 3 (dimensionless)
repulsive/band energy eta = 0.2500
vacancy/cohesive ratio = 0.3478
vacancy energy at same cohesion = 1.391 eV
HALF-FILLED S BAND, INFINITE SIMPLE CUBIC CRYSTAL
cohesive energy = 2.005 t
vacancy energy = 0.957 t
vacancy/cohesive ratio = 0.478
second-moment ratio for Z = 6: 0.523
neighbour/bulk site energy, computed = 0.906
neighbour/bulk site energy, root law = 0.913
mean neighbour-bond factor, computed = 1.087
mean neighbour-bond factor, root law = 1.095
gain in neighbours' own half-bonds = 0.871 t
gain in neighbours' whole bonds = 1.742 t
net gain in all surviving bonds = 1.048 t
FINITE CELLS OF THE SAME CRYSTAL
512 sites: ratio = 0.366, levels at Fermi energy = 68
1000 sites: ratio = 0.575, levels at Fermi energy = 0
```
